**Resonant photoresponse of a gated channel: simulation, peak laws and a GaN example**

The program tests the mean drain voltage \(U_a^2f/(4U_0)\) produced by an ac source voltage of amplitude \(U_a\) on a channel with dc gate swing \(U_0\) and an open drain. Here \(L\) is the channel length, \(s\) the plasma wave speed, \(\tau\) the momentum relaxation time and \(\kappa=L/(2s\tau)\). It integrates the nonlinear flow equations in time and asserts that the averaged drain voltage agrees with the formula; at the first resonance with \(L/(s\tau)=0.5\) the two values of \(f\) are 17.34 and 17.35. Without the convective term the simulated value drops to 1.19, in agreement with the friction part alone. Further assertions cover the position, width and height of the first three peaks at weak damping, the decay of free modes, contact damping, drain loading and the effect of finite gate distance on waves in an endless electron sheet. For a cooled GaN channel with rough typical parameters, the output shows a first peak at 1.66 THz with a width of 0.14 THz if the source has no resistance at all, a limit that even a perfect ohmic contact does not reach. It also shows that a source contact of 0.1 Ω mm reduces the height \(f\) of this peak from 229 to 2.8.

## Verification by program

```python
"""Resonant photoresponse of a gated electron channel with an open drain.

Result under test: a source voltage U0 + Ua cos(omega t) raises the mean
gate-to-channel voltage at the open drain by Ua^2 f / (4 U0), where
 f = [(1+beta) sinh^2 k2 + (beta-1) sin^2 k1] / [sinh^2 k2 + cos^2 k1].
Dimensionless symbols: w = omega L/s, g = L/(s tau), k = k1 + i k2 with
k^2 = w (w + i g), beta = 2/sqrt(1 + (g/w)^2), s = plasma wave speed,
L = channel length, tau = momentum relaxation time, kappa = g/2.
Weak damping: peaks near w = (n - 1/2) pi, full width g, height 1/kappa^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


def response(w, g):
    k = np.sqrt(w * (w + 1j * g))
    beta = 2 / np.sqrt(1 + (g / w) ** 2)
    sh2, sn2 = np.sinh(k.imag) ** 2, np.sin(k.real) ** 2
    return ((1 + beta) * sh2 + (beta - 1) * sn2) / (sh2 + 1 - sn2)


def friction_part(w, g):
    k = np.sqrt(w * (w + 1j * g))
    top = (k.real * np.sinh(k.imag)) ** 2 - (k.imag * np.sin(k.real)) ** 2
    return 2 * top / abs(k * np.cos(k)) ** 2


def simulate(w, g, drive=0.005, convection=1.0, cells=50, settle=70.0):
    """Integrate the nonlinear flow equations; return 4 <U(L)-U0>/drive^2.

    Voltages live on nodes, velocities on the faces between them; the drain
    is a closed face. Units: L = s = U0 = 1.
    """
    h = 1 / (cells - 0.5)
    period = 2 * np.pi / w
    steps = int(np.ceil(period / (0.8 * h)))
    dt = period / steps
    total = steps * int(np.ceil(settle / period))
    m = cells - 1
    u_full = np.ones(cells)
    flux = np.zeros(cells)
    square = np.zeros(cells)

    def rates(t, y):
        v = y[m:]
        u_full[0] = 1 + drive * np.cos(w * t)
        u_full[1:] = y[:m]
        flux[:m] = 0.5 * v * (u_full[:-1] + u_full[1:])
        square[:m] = v * v
        head = u_full.copy()
        head[1:] += convection * 0.25 * (square[:-1] + square[1:])
        head[0] += convection * 0.5 * (1.5 * v[0] - 0.5 * v[1]) ** 2
        out = np.empty(2 * m)
        out[:m] = (flux[:-1] - flux[1:]) / h
        out[m:] = (head[:-1] - head[1:]) / h - g * v
        return out

    y = np.concatenate([np.ones(m), np.zeros(m)])
    mean = 0.0
    for i in range(total + steps):
        if i >= total:
            mean += ((9 * y[m - 1] - y[m - 2]) / 8 - 1) / steps
        t = i * dt
        a = rates(t, y)
        b = rates(t + dt / 2, y + dt / 2 * a)
        c = rates(t + dt / 2, y + dt / 2 * b)
        d = rates(t + dt, y + dt * c)
        y = y + dt / 6 * (a + 2 * b + 2 * c + d)
    return 4 * mean / drive ** 2


def free_mode(n, g, rho=0.0, load=0.0, cells=120):
    """Eigenvalue (exp(lambda t)) of the discretized, undriven channel.

    rho = source resistance / wave impedance,
    load = drain capacitance / channel capacitance.
    """
    m, h = cells - 1, 1 / (cells - 0.5)
    a = np.zeros((2 * m, 2 * m))
    for j in range(m):
        a[j, m + j] = 1 / h
        a[m + j, j] = -1 / h
        a[m + j, m + j] = -g
        if j + 1 < m:
            a[j, m + j + 1] = -1 / h
        if j > 0:
            a[m + j, j - 1] = 1 / h
    a[m - 1] *= h / (h + load)
    a[m, m] -= 1.5 * rho / h
    a[m, m + 1] += 0.5 * rho / h
    lam = np.linalg.eigvals(a)
    return lam[np.argmin(abs(lam - 1j * (n - 0.5) * np.pi))]


def peak(n, g):
    """Position, full width at half maximum and height of peak n."""
    centre = (n - 0.5) * np.pi
    found = minimize_scalar(lambda w: -response(w, g), method="bounded",
                            bounds=(centre - 0.6, centre + 0.6),
                            options={"xatol": 1e-10})
    top = -found.fun
    half = lambda w: response(w, g) - top / 2
    low = brentq(half, centre - 1.5, found.x, xtol=1e-13)
    high = brentq(half, found.x, centre + 1.5, xtol=1e-13)
    return found.x, high - low, top


# Time-domain solution of the nonlinear equations against the formula
g_test = 0.5
print(f"simulation damping L/(s tau) = {g_test}")
print("omega L/s | f from simulation | f from formula")
for w in (np.pi / 2, np.pi / 2 + 0.25, np.pi, 1.5 * np.pi):
    sim, formula = simulate(w, g_test), response(w, g_test)
    print(f"{w:.4f} | {sim:.4f} | {formula:.4f}")
    assert abs(sim - formula) < 0.02 * formula + 0.003
sim = simulate(np.pi / 2, g_test, drive=0.01)
assert abs(sim / response(np.pi / 2, g_test) - 1) < 0.02
for w in (np.pi / 2, np.pi / 2 + 0.25):
    sim, formula = simulate(w, g_test, convection=0.0), friction_part(w, g_test)
    print(f"{w:.4f} | {sim:.4f} | {formula:.4f} (no convective term)")
    assert abs(sim - formula) < 0.03 * abs(formula) + 0.003

# Weak-damping expansions against the numerically located peaks
g_small = 0.1
kappa = g_small / 2
for n in (1, 2, 3):
    w_n = (n - 0.5) * np.pi
    position, width, height = peak(n, g_small)
    shift = (position - w_n) / (-g_small ** 2 / (8 * w_n))
    narrowing = (1 - width / g_small) / kappa ** 2
    excess = height - 1 / kappa ** 2
    assert abs(shift - 1) < 0.02
    assert abs(narrowing - 2 / 3) < 0.03
    assert abs(excess - 8 / 3 + 12 / (np.pi * (2 * n - 1)) ** 2) < 0.03
    limit = 2 - 8 / (np.pi * (2 * n - 1)) ** 2
    assert abs(friction_part(w_n, g_small) - limit) < 0.03
    for x in (-0.1, -0.05, 0.05, 0.1):
        lorentz = 1 / (x ** 2 + kappa ** 2)
        assert abs(response(w_n + x, g_small) / lorentz - 1) < 0.04
    if n == 1:
        print(f"L/(s tau) = {g_small}, peak 1: width*tau = {width/g_small:.5f}, "
              f"shift/predicted = {shift:.4f}")
        print(f"  height = {height:.3f}, 1/kappa^2 = {1/kappa**2:.3f}")

# Free ringing, contact damping and drain loading
for n in (1, 2):
    w_n = (n - 0.5) * np.pi
    exact = -g_test / 2 + 1j * np.sqrt(w_n ** 2 - g_test ** 2 / 4)
    assert abs(free_mode(n, g_test) - exact) < 2e-3
for rho in (0.065, 0.3):
    decay = -free_mode(1, 0.13, rho=rho).real
    assert abs(decay / (0.065 + np.arctanh(rho)) - 1) < 0.03


def loaded_root(load):
    return brentq(lambda z: np.cos(z) - load * z * np.sin(z), 0.1, np.pi / 2)


for load in (0.1, 0.3):
    assert abs(free_mode(1, 0.0, load=load).imag / loaded_root(load) - 1) < 5e-3


def gate_factor(kd):
    """Endless sheet: plasma frequency relative to the local-capacitance value."""
    return np.sqrt((1 - np.exp(-2 * kd)) / (2 * kd))


# Poisson equation for a charge sheet at distance kd from a metal gate
for kd in (0.157, 0.785):
    dz = kd / 20
    size = int(12 / dz)
    band = np.ones((3, size)) / dz ** 2
    band[1] = -2 / dz ** 2 - 1
    source = np.zeros(size)
    source[19] = -1 / dz
    potential = solve_banded((1, 1), band, source)[19]
    assert abs(np.sqrt(potential / kd) / gate_factor(kd) - 1) < 1e-3

# Worked example: cooled GaN transistor channel, rough typical parameters;
# source without resistance unless a contact is stated
q, hbar = const.e, const.hbar
length, barrier, swing, drive = 200e-9, 20e-9, 2.0, 2e-3
mass_ratio, permittivity, gap = 0.2, 9.0, 3.4
mobility_cold, mobility_warm = 10000.0, 1800.0
temperature = 77.0
contact_ohm_mm, drain_pf_mm = 0.1, 0.1
mass = mass_ratio * const.m_e
speed = np.sqrt(q * swing / mass)
tau = mobility_cold * 1e-4 * mass / q
rate = speed / length
g = 1 / (rate * tau)
mev = 1e3 * hbar * rate / q
thz = rate / (2 * np.pi * 1e12)
omega1 = np.pi / 2 * rate
print(f"channel length = {length*1e9:.0f} nm, barrier = {barrier*1e9:.0f} nm")
print(f"gate swing = {swing:.1f} V, ac drive = {drive*1e3:.1f} mV")
print(f"mass = {mass_ratio} m_e, relative permittivity = {permittivity}")
print(f"mobility = {mobility_cold:.0f} cm2/Vs at {temperature:.0f} K")
print(f"plasma wave speed = {speed*1e-3:.0f} nm/ps")
print(f"relaxation time = {tau*1e12:.3f} ps")
print(f"hbar/tau = {1e3*hbar/(q*tau):.4f} meV")
print(f"omega_1 tau = {omega1*tau:.2f}, s tau/L = {1/g:.3f}, kappa = {g/2:.4f}")
print("n | quarter-wave meV | peak meV | width meV | height f | endless-sheet gate factor")
for n in (1, 2, 3):
    w_n = (n - 0.5) * np.pi
    position, width, height = peak(n, g)
    factor = gate_factor(w_n * barrier / length)
    print(f"{n} | {w_n*mev:.4f} | {position*mev:.4f} | {width*mev:.4f} | "
          f"{height:.2f} | {factor:.4f}")
position, width, height = peak(1, g)
print(f"first peak = {position*thz:.4f} THz, width = {width*thz:.4f} THz")
print(f"dc drain signal at peak = {1e3*drive**2*height/(4*swing):.4f} mV")
print(f"source velocity amplitude / s = {drive/swing*2/g:.4f}")

# Size of the neglected effects
capacitance = permittivity * const.epsilon_0 / barrier
density = capacitance * swing / q
fermi = np.pi * hbar ** 2 * density / (mass * q)
ratio = fermi / swing
print(f"electron density = {density*1e-4:.3e} cm^-2")
print(f"Fermi energy = {fermi*1e3:.2f} meV, "
      f"kT = {1e3*const.k*temperature/q:.2f} meV")
print(f"Fermi pressure, frequency shift at fixed density = {100*(np.sqrt(1+1.5*ratio)-1):+.2f} %")
print(f"viscous broadening, estimated maximum = {100*ratio/4*omega1*tau:.1f} % of 1/tau")
mass_factor = 1 + 2 * fermi / gap
print(f"nonparabolic mass (gap {gap} eV, in-plane energy only), frequency shift = "
      f"{100*(mass_factor**-0.5-1):+.2f} %")
print(f"change of barrier field from threshold = {swing/barrier*1e-8:.2f} MV/cm")
g_warm = g * mobility_cold / mobility_warm
warm = peak(1, g_warm)
print(f"300 K, mobility {mobility_warm:.0f} cm2/Vs: omega_1 tau = "
      f"{np.pi/2/g_warm:.2f}, peak = {warm[0]*mev:.3f} meV")
print(f"  width = {warm[1]*mev:.3f} meV, height f = {warm[2]:.2f}")
load = drain_pf_mm * 1e-9 / (capacitance * length)
print(f"drain capacitance {drain_pf_mm} pF/mm = {load:.4f} of channel, "
      f"frequency shift = {100*(loaded_root(load)/(np.pi/2)-1):+.1f} %")
impedance = 1e3 / (capacitance * speed)
rho = contact_ohm_mm / impedance
mode = free_mode(1, g, rho=rho)
print(f"wave impedance = {impedance:.4f} ohm mm, "
      f"dc channel resistance = {impedance*g:.4f} ohm mm")
print(f"source resistance that doubles the width = {impedance*g/2:.4f} ohm mm")
print(f"with {contact_ohm_mm} ohm mm: energy decay width = "
      f"{-2*mode.real*mev:.3f} meV")
w_grid = np.linspace(0.3, 2.8, 20001)
k_grid = np.sqrt(w_grid * (w_grid + 1j * g))
transfer = 1 / (1 - 1j * rho * w_grid / k_grid * np.tan(k_grid))
with_contact = response(w_grid, g) * abs(transfer) ** 2
best = np.argmax(with_contact)
print(f"  largest f = {with_contact[best]:.3f} at {w_grid[best]*mev:.3f} meV")
print("checks complete")
```

It prints:

```
simulation damping L/(s tau) = 0.5
omega L/s | f from simulation | f from formula
1.5708 | 17.3406 | 17.3491
1.8208 | 7.9235 | 7.9280
3.1416 | 0.1768 | 0.1775
4.7124 | 18.5102 | 18.5157
1.5708 | 1.1891 | 1.1892 (no convective term)
1.8208 | 0.6795 | 0.6797 (no convective term)
L/(s tau) = 0.1, peak 1: width*tau = 0.99835, shift/predicted = 0.9932
  height = 401.450, 1/kappa^2 = 400.000
channel length = 200 nm, barrier = 20 nm
gate swing = 2.0 V, ac drive = 2.0 mV
mass = 0.2 m_e, relative permittivity = 9.0
mobility = 10000 cm2/Vs at 77 K
plasma wave speed = 1326 nm/ps
relaxation time = 1.137 ps
hbar/tau = 0.5788 meV
omega_1 tau = 11.84, s tau/L = 7.540, kappa = 0.0663
n | quarter-wave meV | peak meV | width meV | height f | endless-sheet gate factor
1 | 6.8559 | 6.8499 | 0.5772 | 228.87 | 0.9264
2 | 20.5678 | 20.5658 | 0.5772 | 229.96 | 0.8047
3 | 34.2796 | 34.2784 | 0.5772 | 230.04 | 0.7101
first peak = 1.6563 THz, width = 0.1396 THz
dc drain signal at peak = 0.1144 mV
source velocity amplitude / s = 0.0151
electron density = 4.974e+12 cm^-2
Fermi energy = 59.53 meV, kT = 6.64 meV
Fermi pressure, frequency shift at fixed density = +2.21 %
viscous broadening, estimated maximum = 8.8 % of 1/tau
nonparabolic mass (gap 3.4 eV, in-plane energy only), frequency shift = -1.71 %
change of barrier field from threshold = 1.00 MV/cm
300 K, mobility 1800 cm2/Vs: omega_1 tau = 2.13, peak = 6.721 meV
  width = 3.020 meV, height f = 8.78
drain capacitance 0.1 pF/mm = 0.1255 of channel, frequency shift = -11.1 %
wave impedance = 0.1892 ohm mm, dc channel resistance = 0.0251 ohm mm
source resistance that doubles the width = 0.0125 ohm mm
with 0.1 ohm mm: energy decay width = 5.801 meV
  largest f = 2.846 at 6.760 meV
checks complete
```
